**Vignale–Kohn stress: conservation laws and a model droplet**

The program tests the linear xc vector potential $\mathbf a$ given by $-i\omega a_i=-\partial_i(\varepsilon''n_1)+n^{-1}\partial_j\sigma_{ij}$. Here $n$ is the ground-state density, $n_1$ the induced density, $\varepsilon$ the xc energy per volume, and $\sigma_{ij}$ the stress built from velocity gradients and the viscosities $\eta$ and $\zeta$. It asserts the kinetic and Coulomb stress identities, agreement with the uniform-gas kernels, and the correct response to rigid motion. On an asymmetric density with first-order xc force density $\mathbf F$, the net force is normalised by the integral of $|\mathbf F|$ and the net torque by that of $r|\mathbf F|$; the results are about $10^{-16}$ and $10^{-15}$. An antisymmetric stress gives a normalised torque of 0.033, and a scalar dynamic kernel a normalised force of 0.13. A free Fermi gas shows the change of longitudinal stiffness from $nv_F^2/3$ to about $3nv_F^2/5$, with $v_F$ the Fermi velocity. In the model droplet, the quadrupolar and breathing flows are driven at 0.5 hartree, far above the droplet's own mode frequencies. For both, the absorbed power divided by the peak kinetic energy is 4.33 meV, an equality due to the chosen kernel parameters. This is a friction rate at the driving frequency, not the decay rate of a free mode.

## Numerical check

```python
"""
Result under test (Hartree atomic units, time factor exp(-i w t)):
the linear Vignale-Kohn xc vector potential a obeys
  -i w a_i = -d_i(eps'' n1) + (1/n) d_j sigma_ij
  sigma_ij = eta (d_j u_i + d_i u_j - 2/3 delta_ij div u) + zeta delta_ij div u
  eta = -n^2 fT/(i w),  zeta = -n^2 (fL - 4/3 fT - eps'')/(i w)
and the total first-order xc force n(-i w a) - n1 grad(v_xc0) has zero
net force and zero net torque.
n: ground-state density; u: velocity; n1: induced density;
eps: xc energy per volume (Dirac exchange here); v_xc0 = eps'(n);
fL, fT: longitudinal and transverse kernels of the uniform gas.
The Hamiltonian is (p+a)^2/2 + v. Kernel parameters are model values.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants

x, y, z = R = sp.symbols("x y z", real=True)
I = sp.I
OMEGA, TAU, C_L, C_T = 0.5, 4.0, 0.10, 0.05
CX = (3 / np.pi) ** (1 / 3)
relax_number = -1j * OMEGA * TAU / (1 - 1j * OMEGA * TAU)
RELAX = sp.Float(relax_number.real) + I * sp.Float(relax_number.imag)
THIRD = sp.Rational(1, 3)


def eps_second(n):
    return -CX / 3 * n ** (-2 * THIRD)


def static_potential(n):
    return -CX * n ** THIRD


def kernel_T(n):
    return C_T * RELAX * n ** (-2 * THIRD)


def kernel_L(n):
    return eps_second(n) + C_L * RELAX * n ** (-2 * THIRD)


def viscosities(n):
    eta = I * n**2 * kernel_T(n) / OMEGA
    zeta = I * n**2 * (kernel_L(n) - 4 * THIRD * kernel_T(n)
                       - eps_second(n)) / OMEGA
    return eta, zeta


def induced_density(n, u):
    return sum(sp.diff(n * u[i], R[i]) for i in range(3)) / (I * OMEGA)


def alda_force(n, u):
    potential = eps_second(n) * induced_density(n, u)
    return [-sp.diff(potential, q) for q in R]


def viscous_force(n, u, chi_share=0, current_gradients=False):
    """Force per electron; optional arguments build faulty alternatives."""
    eta, zeta = viscosities(n)
    chi = chi_share * eta
    if current_gradients:
        g = [[sp.diff(n * u[i], R[j]) / n for j in range(3)] for i in range(3)]
    else:
        g = [[sp.diff(u[i], R[j]) for j in range(3)] for i in range(3)]
    div = g[0][0] + g[1][1] + g[2][2]
    force = []
    for i in range(3):
        total = 0
        for j in range(3):
            d = 1 if i == j else 0
            stress = ((eta - chi) * (g[i][j] + g[j][i] - 2 * THIRD * d * div)
                      + (zeta + 4 * THIRD * chi) * d * div
                      + chi * (g[i][j] - g[j][i]))
            total += sp.diff(stress, R[j])
        force.append(total / n)
    return force


def add(a, b):
    return [p + q for p, q in zip(a, b)]


def evaluate(expressions, points):
    function = sp.lambdify((x, y, z), expressions, "numpy", cse=True)
    return np.array([np.broadcast_to(np.asarray(v, dtype=complex),
                                     points[0].shape)
                     for v in function(*points)])


def make_grid(half_width, intervals):
    line = np.linspace(-half_width, half_width, intervals + 1)
    mesh = np.meshgrid(line, line, line, indexing="ij")
    return np.array([m.ravel() for m in mesh]), (line[1] - line[0]) ** 3


def total_force_density(n, u, force_per_electron):
    n1 = induced_density(n, u)
    v0 = static_potential(n)
    return [n * force_per_electron[i] - n1 * sp.diff(v0, R[i])
            for i in range(3)]


def cnum(value):
    return f"{value.real:.5e} {value.imag:+.5e} i"


# Kinetic stress identity for a one-electron state in time-dependent fields.
def conj(expression):
    return expression.xreplace({I: -I})


psi = (1 + 0.3 * x + 0.2 * I * y * z) * sp.exp(
    -(x**2 + y**2 + z**2) / 2 + I * (0.4 * x - 0.3 * x * y))
a_field = [0.2 * y + 0.1 * z**2, 0.3 * x * z, -0.2 * x + 0.1 * y**2]
a_rate = [0.1 * x * y, 0.2 * z, 0.3 * x]
v_field = 0.4 * x**2 + 0.1 * x * y + 0.2 * z**3


def momentum(i, f):
    return -I * sp.diff(f, R[i]) + a_field[i] * f


pi_psi = [momentum(i, psi) for i in range(3)]
psi_rate = -I * (sum(momentum(i, pi_psi[i]) for i in range(3)) / 2
                 + v_field * psi)
rho = conj(psi) * psi
b_field = [sp.diff(a_field[2], y) - sp.diff(a_field[1], z),
           sp.diff(a_field[0], z) - sp.diff(a_field[2], x),
           sp.diff(a_field[1], x) - sp.diff(a_field[0], y)]
one_point = np.array([[0.31], [-0.42], [0.23]])
current = evaluate([conj(psi) * p for p in pi_psi], one_point).real[:, 0]
b_value = evaluate(b_field, one_point).real[:, 0]
lhs_expr, rhs_expr = [], []
for i in range(3):
    lhs_expr.append(conj(psi_rate) * pi_psi[i]
                    + conj(psi) * momentum(i, psi_rate) + rho * a_rate[i])
    divergence = 0
    for j in range(3):
        product = conj(pi_psi[i]) * pi_psi[j]
        tensor = ((product + conj(product)) / 2
                  - sp.diff(rho, R[i], R[j]) / 4)
        divergence += sp.diff(tensor, R[j])
    rhs_expr.append(rho * (a_rate[i] - sp.diff(v_field, R[i])) - divergence)
lhs = evaluate(lhs_expr, one_point).real[:, 0]
rhs = evaluate(rhs_expr, one_point).real[:, 0] - np.cross(current, b_value)
kinetic_error = np.max(np.abs(lhs - rhs))
assert np.max(np.abs(lhs)) > 1e-2 and kinetic_error < 1e-11


# Coulomb force density against the divergence of the pair stress.
def pair_density(r1, r2):
    def g1(r):
        return np.exp(-np.sum(r**2, axis=-1))

    def g2(r):
        return np.exp(-np.sum((r - np.array([0.6, -0.3, 0.2]))**2, axis=-1))
    hole = 1 - 0.5 * np.exp(-np.sum((r1 - r2)**2, axis=-1))
    return (g1(r1) * g2(r2) + g2(r1) * g1(r2)) * hole


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (low + high) / 2 + (high - low) / 2 * nodes, (high - low) / 2 * weights


radii, w_radii = gauss(0, 8, 40)
cosines, w_cosines = gauss(-1, 1, 18)
angles = 2 * np.pi * np.arange(24) / 24
rr, cc, pp = np.meshgrid(radii, cosines, angles, indexing="ij")
ss = np.sqrt(1 - cc**2)
unit = np.stack([ss * np.cos(pp), ss * np.sin(pp), cc], axis=-1).reshape(-1, 3)
distance = rr.ravel()
separation = distance[:, None] * unit
weight = (w_radii[:, None, None] * w_cosines[None, :, None]
          * np.full(24, 2 * np.pi / 24)[None, None, :]).ravel()
lambdas, w_lambdas = gauss(0, 1, 20)


def pair_stress(r):
    line_average = sum(w * pair_density(r + t * separation,
                                        r - (1 - t) * separation)
                       for t, w in zip(lambdas, w_lambdas))
    return 0.5 * np.einsum("p,pi,pj->ij", weight * distance * line_average,
                           unit, unit)


r_test = np.array([0.5, 0.2, -0.4])
pair_force = np.einsum("p,pi->i", weight * pair_density(
    r_test[None, :], r_test - separation), unit)
step = 2e-3
stress_force = np.zeros(3)
for j in range(3):
    shift = step * np.eye(3)[j]
    stress_force -= (pair_stress(r_test + shift)
                     - pair_stress(r_test - shift))[:, j] / (2 * step)
pair_error = np.max(np.abs(pair_force - stress_force)) / np.max(np.abs(pair_force))
# The tolerance covers the second-order finite-difference error.
assert pair_error < 5e-5

# Uniform gas: viscoelastic force against the definition of the kernels.
n_uniform = sp.Float(0.02)
k_vec = np.array([0.11, -0.07, 0.05])
polarisation = np.array([0.3, 0.5 + 0.2j, -0.4j])
phase = sp.exp(I * sum(float(k_vec[i]) * R[i] for i in range(3)))
u_wave = [(sp.Float(c.real) + I * sp.Float(c.imag)) * phase
          for c in polarisation]
k2 = k_vec @ k_vec
P_L = np.outer(k_vec, k_vec) / k2
f_L_uniform = complex(kernel_L(n_uniform))
f_T_uniform = complex(kernel_T(n_uniform))
j_wave = float(n_uniform) * polarisation * np.exp(1j * k_vec @ one_point[:, 0])
a_definition = k2 / OMEGA**2 * (f_L_uniform * P_L
                                + f_T_uniform * (np.eye(3) - P_L)) @ j_wave
matching_errors = []
for share in (0, sp.Rational(1, 2)):
    expr = add(alda_force(n_uniform, u_wave),
               viscous_force(n_uniform, u_wave, chi_share=share))
    a_stress = evaluate(expr, one_point)[:, 0] / (-1j * OMEGA)
    matching_errors.append(np.max(np.abs(a_stress - a_definition))
                           / np.max(np.abs(a_definition)))
assert max(matching_errors) < 1e-11

# Asymmetric localized density with a general complex velocity field.
n_test = 0.1 * (sp.exp(-(x**2 + y**2 + z**2))
                + 0.6 * sp.exp(-((x - 0.8)**2 + (y - 0.5)**2 + (z + 0.3)**2)))
u_test = [0.3 + 0.2 * y + 0.1 * x * z, -0.4 * x + 0.2 * I * z,
          0.5 * I + 0.3 * x * y - 0.2 * y]
grid, cell = make_grid(6.0, 48)


def relative_force_and_torque(force_per_electron):
    density = evaluate(total_force_density(n_test, u_test, force_per_electron),
                       grid)
    size = np.sqrt(np.sum(np.abs(density)**2, axis=0))
    radius = np.sqrt(np.sum(grid**2, axis=0))
    torque = np.cross(grid.T, density.T).sum(axis=0)
    return (np.linalg.norm(density.sum(axis=1)) / size.sum(),
            np.linalg.norm(torque) / (radius * size).sum())


alda_test = alda_force(n_test, u_test)
vk_force, vk_torque = relative_force_and_torque(
    add(alda_test, viscous_force(n_test, u_test)))
anti_force, anti_torque = relative_force_and_torque(
    add(alda_test, viscous_force(n_test, u_test, chi_share=sp.Rational(1, 2))))
scalar_potential = kernel_L(n_test) * induced_density(n_test, u_test)
scalar_force, scalar_torque = relative_force_and_torque(
    [-sp.diff(scalar_potential, q) for q in R])
assert vk_force < 1e-9 and vk_torque < 1e-9
assert anti_force < 1e-9 and anti_torque > 1e-3
assert scalar_force > 1e-3

# Rigid motion must carry the static xc force field with the density.
direction = np.array([0.3, -0.2, 0.4])
u_rigid = [sp.Float(c) for c in direction]
sample = np.array([[0.2, -0.5, 0.9], [0.4, 0.3, -0.6], [-0.3, 0.7, 0.1]])
static_force = [-sp.diff(static_potential(n_test), q) for q in R]
h = 1e-4
moved = -(evaluate(static_force, sample + h * direction[:, None])
          - evaluate(static_force, sample - h * direction[:, None])) / (2 * h)
moved = moved / (-1j * OMEGA)
rigid_alda = alda_force(n_test, u_rigid)
rigid_vk = evaluate(add(rigid_alda, viscous_force(n_test, u_rigid)), sample)
rigid_bad = evaluate(add(rigid_alda, viscous_force(
    n_test, u_rigid, current_gradients=True)), sample)
rigid_error = np.max(np.abs(rigid_vk - moved)) / np.max(np.abs(moved))
rigid_bad_error = np.max(np.abs(rigid_bad - moved)) / np.max(np.abs(moved))
assert rigid_error < 1e-6 and rigid_bad_error > 1e-3

# Free Fermi gas: stiffness in units n*v_F^2, with ratio = omega/(k*v_F).
mu, w_mu = gauss(-1, 1, 60)


def longitudinal_stiffness(ratio):
    response = 0.5 * np.sum(w_mu * mu / (ratio - mu))
    return ratio**2 - 1 / (3 * response)


def transverse_stiffness(ratio):
    response = 0.75 * np.sum(w_mu * (1 - mu**2) * ratio / (ratio - mu))
    return ratio**2 * (1 - 1 / response)


fast_ratio = 30.0
stiff_static = longitudinal_stiffness(0.0)
stiff_fast = longitudinal_stiffness(fast_ratio)
stiff_shear = transverse_stiffness(fast_ratio)
# Corrections of order 1/fast_ratio^2 set this tolerance.
assert abs(stiff_static - 1 / 3) < 1e-12
assert abs(stiff_fast - 3 / 5) < 5e-4 and abs(stiff_shear - 1 / 5) < 5e-4
assert abs(stiff_fast - stiff_static - 4 / 3 * stiff_shear) < 5e-4

# Model droplet: quadrupolar and breathing velocity fields.
N_EL, WIDTH, RATE = 20.0, 10.0, 0.01
n_peak = N_EL / (np.pi * WIDTH**2) ** 1.5
n_drop = n_peak * sp.exp(-(x**2 + y**2 + z**2) / WIDTH**2)
u_quad = [RATE * x, -RATE * y, sp.Integer(0)]
u_breath = [RATE * x, RATE * y, RATE * z]
drop_grid, drop_cell = make_grid(5 * WIDTH, 48)
n_values = evaluate([n_drop], drop_grid)[0].real


def power_and_energy(u, with_viscosity=True):
    force = alda_force(n_drop, u)
    if with_viscosity:
        force = add(force, viscous_force(n_drop, u))
    density = evaluate(total_force_density(n_drop, u, force), drop_grid)
    velocity = evaluate(u, drop_grid)
    power = -0.5 * np.sum(np.conj(velocity) * density).real * drop_cell
    energy = 0.5 * np.sum(n_values * np.sum(np.abs(velocity)**2, axis=0)) * drop_cell
    return power, energy


power_quad, energy_quad = power_and_energy(u_quad)
power_breath, energy_breath = power_and_energy(u_breath)
power_alda = max(abs(power_and_energy(u, False)[0]) for u in (u_quad, u_breath))
integral_n43 = N_EL**(4 / 3) * 0.75**1.5 / (np.sqrt(np.pi) * WIDTH)
lorentz = TAU / (1 + (OMEGA * TAU)**2)
eta_integral = C_T * lorentz * integral_n43
zeta_integral = (C_L - 4 * C_T / 3) * lorentz * integral_n43
assert abs(power_quad / (2 * RATE**2 * eta_integral) - 1) < 1e-9
assert abs(power_breath / (4.5 * RATE**2 * zeta_integral) - 1) < 1e-9
assert power_alda < 1e-12 * power_quad
assert abs(energy_quad / (0.5 * RATE**2 * N_EL * WIDTH**2) - 1) < 1e-9
assert abs(energy_breath / (0.75 * RATE**2 * N_EL * WIDTH**2) - 1) < 1e-9
damping_quad = power_quad / energy_quad
damping_breath = power_breath / energy_breath

edge = np.array([[WIDTH], [0.0], [0.0]])
eta_drop, zeta_drop = viscosities(n_drop)
(n_edge, eta_edge, zeta_edge, fL_edge, fT_edge, eps2_edge, n1_edge) = evaluate(
    [n_drop, eta_drop, zeta_drop, kernel_L(n_drop), kernel_T(n_drop),
     eps_second(n_drop), induced_density(n_drop, u_quad)], edge)[:, 0]
a_alda = evaluate(alda_force(n_drop, u_quad), edge)[0, 0] / (-1j * OMEGA)
a_visc = evaluate(viscous_force(n_drop, u_quad), edge)[0, 0] / (-1j * OMEGA)
a_visc_hand = (-16 * RATE / (3 * WIDTH) * eta_edge / n_edge) / (-1j * OMEGA)
assert abs(a_visc / a_visc_hand - 1) < 1e-10
k_fermi = (3 * np.pi**2 * n_peak) ** (1 / 3)
hartree_mev = 1000 * physical_constants["Hartree energy in eV"][0]

print("CHECKS (relative and dimensionless unless marked)")
print(f"kinetic stress identity, largest error (a.u.): {kinetic_error:.1e}")
print(f"Coulomb pair stress, relative error: {pair_error:.1e}")
print(f"uniform-gas matching, symmetric stress: {matching_errors[0]:.1e}")
print(f"uniform-gas matching, antisymmetric added: {matching_errors[1]:.1e}")
print(f"Vignale-Kohn net force: {vk_force:.1e}")
print(f"Vignale-Kohn net torque: {vk_torque:.1e}")
print(f"antisymmetric stress, net force: {anti_force:.1e}")
print(f"antisymmetric stress, net torque: {anti_torque:.4f}")
print(f"scalar dynamic kernel, net force: {scalar_force:.4f}")
print(f"rigid motion error, gradients of u: {rigid_error:.1e}")
print(f"rigid motion error, gradients of j: {rigid_bad_error:.4f}")
print(f"Fermi gas omega/(k v_F) in fast case: {fast_ratio:.0f}")
print(f"static longitudinal stiffness/(n v_F^2): {stiff_static:.5f}")
print(f"fast longitudinal stiffness/(n v_F^2): {stiff_fast:.5f}")
print(f"fast shear stiffness/(n v_F^2): {stiff_shear:.5f}")
print("MODEL DROPLET")
print(f"electrons: {N_EL:.0f}; width: {WIDTH:.1f} bohr")
print(f"omega: {OMEGA:.2f} hartree; tau: {TAU:.1f} a.u. of time")
print(f"c_L: {C_L:.2f} a.u.; c_T: {C_T:.2f} a.u.")
print(f"velocity gradient s: {RATE:.3f} a.u.")
print(f"relaxation factor R: {cnum(relax_number)}")
print(f"central density: {n_peak:.5e} bohr^-3")
print(f"central k_F: {k_fermi:.4f} bohr^-1")
print(f"1/(width k_F): {1 / (WIDTH * k_fermi):.4f}")
print(f"v_F/(width omega): {k_fermi / (WIDTH * OMEGA):.4f}")
print("At the point (width, 0, 0), quadrupolar mode:")
print(f"density: {n_edge.real:.5e} bohr^-3")
print(f"eps'': {eps2_edge.real:.5f} hartree bohr^3")
print(f"f_L: {cnum(fL_edge)} hartree bohr^3")
print(f"f_T: {cnum(fT_edge)} hartree bohr^3")
print(f"eta: {cnum(eta_edge)} a.u.")
print(f"zeta: {cnum(zeta_edge)} a.u.")
print(f"induced density n1: {cnum(n1_edge)} bohr^-3")
print(f"a_x, local-density part: {cnum(a_alda)} a.u.")
print(f"a_x, viscoelastic part: {cnum(a_visc)} a.u.")
print(f"a_x, total: {cnum(a_alda + a_visc)} a.u.")
print("Whole droplet:")
print(f"integral of n^(4/3): {integral_n43:.5f} bohr^-1")
print(f"integral of Re eta: {eta_integral:.5e} a.u.")
print(f"integral of Re zeta: {zeta_integral:.5e} a.u.")
print(f"quadrupole absorbed power: {power_quad:.5e} a.u.")
print(f"breathing absorbed power: {power_breath:.5e} a.u.")
print(f"largest local-density power: {power_alda:.1e} a.u.")
print(f"quadrupole peak kinetic energy: {energy_quad:.5e} hartree")
print(f"breathing peak kinetic energy: {energy_breath:.5e} hartree")
print(f"quadrupole absorbed power/peak kinetic energy: {damping_quad:.5e} hartree"
      f" = {damping_quad * hartree_mev:.3f} meV")
print(f"breathing absorbed power/peak kinetic energy: {damping_breath:.5e} hartree"
      f" = {damping_breath * hartree_mev:.3f} meV")
print("all assertions hold")
```

Printed output:

```
CHECKS (relative and dimensionless unless marked)
kinetic stress identity, largest error (a.u.): 2.2e-16
Coulomb pair stress, relative error: 4.5e-06
uniform-gas matching, symmetric stress: 2.7e-16
uniform-gas matching, antisymmetric added: 6.1e-16
Vignale-Kohn net force: 1.1e-16
Vignale-Kohn net torque: 1.1e-15
antisymmetric stress, net force: 9.7e-17
antisymmetric stress, net torque: 0.0329
scalar dynamic kernel, net force: 0.1342
rigid motion error, gradients of u: 9.2e-10
rigid motion error, gradients of j: 0.4427
Fermi gas omega/(k v_F) in fast case: 30
static longitudinal stiffness/(n v_F^2): 0.33333
fast longitudinal stiffness/(n v_F^2): 0.60008
fast shear stiffness/(n v_F^2): 0.20005
MODEL DROPLET
electrons: 20; width: 10.0 bohr
omega: 0.50 hartree; tau: 4.0 a.u. of time
c_L: 0.10 a.u.; c_T: 0.05 a.u.
velocity gradient s: 0.010 a.u.
relaxation factor R: 8.00000e-01 -4.00000e-01 i
central density: 3.59174e-03 bohr^-3
central k_F: 0.4738 bohr^-1
1/(width k_F): 0.2111
v_F/(width omega): 0.0948
At the point (width, 0, 0), quadrupolar mode:
density: 1.32133e-03 bohr^-3
eps'': -27.26018 hartree bohr^3
f_L: -2.06164e+01 -3.32190e+00 i hartree bohr^3
f_T: 3.32190e+00 -1.66095e+00 i hartree bohr^3
eta: 5.79973e-06 +1.15995e-05 i a.u.
zeta: 3.86649e-06 +7.73297e-06 i a.u.
induced density n1: 0.00000e+00 +5.28531e-05 i bohr^-3
a_x, local-density part: -3.84210e-04 +0.00000e+00 i a.u.
a_x, viscoelastic part: 9.36388e-05 -4.68194e-05 i a.u.
a_x, total: -2.90571e-04 -4.68194e-05 i a.u.
Whole droplet:
integral of n^(4/3): 1.98941 bohr^-1
integral of Re eta: 7.95763e-02 a.u.
integral of Re zeta: 5.30509e-02 a.u.
quadrupole absorbed power: 1.59153e-05 a.u.
breathing absorbed power: 2.38729e-05 a.u.
largest local-density power: 0.0e+00 a.u.
quadrupole peak kinetic energy: 1.00000e-01 hartree
breathing peak kinetic energy: 1.50000e-01 hartree
quadrupole absorbed power/peak kinetic energy: 1.59153e-04 hartree = 4.331 meV
breathing absorbed power/peak kinetic energy: 1.59153e-04 hartree = 4.331 meV
all assertions hold
```
